**Koopmans screening coefficients from energy curvatures and from the dielectric matrix**

To second order in the occupation of an orbital with density n, the KI screening coefficient is α = ⟨n|ε⁻¹f|n⟩/⟨n|f|n⟩, where f is the Hartree-exchange-correlation kernel, ε = 1 − fχ₀ and χ₀ is the static Kohn-Sham response. With the exchange-correlation kernel set to zero throughout, it becomes ⟨n|W|n⟩/⟨n|v|n⟩, with W and v the screened and bare Coulomb interactions. The program treats a water molecule in LDA with the 6-31G basis. It asserts that the frozen and relaxed curvatures from the formulas agree with second differences of total energies to a relative 5 × 10⁻⁵, for canonical and localized orbitals. It also asserts that relaxation lowers each curvature, that the RPA coefficients lie between 0 and 1, and that the energy after removal of a whole electron agrees with a separate cation calculation. For the highest occupied orbital the output gives α = 0.694 with the LDA kernel and 0.732 in RPA. Finite occupation changes give 0.723 at half occupation with LDA, which shows the size of the neglected higher orders.

## Numerical check

```python
"""Screening coefficient of the Koopmans-integral (KI) functional.

Result under test, to second order in the occupation f of one spin orbital:
    alpha = <n| eps^-1 f_Hxc |n> / <n| f_Hxc |n>,   eps = 1 - f_Hxc chi0,
and, with f_xc = 0 throughout, alpha = <n|W|n> / <n|v|n>  (RPA).
n: orbital density; f_Hxc: Hartree-xc kernel; chi0: Kohn-Sham response;
v, W: bare and screened Coulomb interaction.
Definition side: second differences of total energies that are minimized over
occupied-empty rotations at fractional occupation.
Formula side: linear solve with the dielectric matrix.
The RPA energy keeps the xc potential fixed at its reference value.
Internal units: Hartree atomic units; printed energies: eV.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, expm, expm_frechet
from scipy.optimize import minimize
from pyscf import dft, gto

EV = physical_constants["Hartree energy in eV"][0]
XC = "lda,vwn"
BOND, ANGLE = 0.96, 104.5          # chosen geometry: angstrom, degrees
half = np.radians(ANGLE / 2)
ATOMS = [["O", (0, 0, 0)],
         ["H", (0, BOND * np.sin(half), BOND * np.cos(half))],
         ["H", (0, -BOND * np.sin(half), BOND * np.cos(half))]]
ATOM_GRID = {"O": (40, 194), "H": (40, 194)}

mol = gto.M(atom=ATOMS, basis="6-31g", verbose=0)
grids = dft.gen_grid.Grids(mol)
grids.atom_grid = ATOM_GRID
grids.prune = None
grids.build()
ao = dft.numint.eval_ao(mol, grids.coords)
weight = grids.weights
overlap = mol.intor("int1e_ovlp")
hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e")
nbas = mol.nao_nr()
nocc = mol.nelectron // 2
nvir = nbas - nocc
npair = nocc * nvir


def xc_on_grid(dms, deriv):
    rho = np.array([np.einsum("gi,gi->g", ao @ p, ao) for p in dms])
    exc, vxc, fxc, _ = dft.libxc.eval_xc(XC, rho, spin=1, deriv=deriv)
    return rho, exc, vxc, fxc


def energy_and_fock(dms, fixed_xc=None):
    """Total energy and spin Fock matrices; fixed_xc = (Exc0, Vxc0, dms0)
    makes the xc energy linear in the density, i.e. f_xc = 0."""
    total = dms[0] + dms[1]
    coulomb = np.einsum("ijkl,kl->ij", eri, total)
    energy = mol.energy_nuc() + np.sum((hcore + 0.5 * coulomb) * total)
    if fixed_xc is None:
        rho, exc, vxc, _ = xc_on_grid(dms, 1)
        e_xc = np.sum(weight * rho.sum(axis=0) * exc)
        v_xc = [ao.T @ (ao * (weight * vxc[0][:, s])[:, None])
                for s in (0, 1)]
    else:
        e_xc0, v_xc, dms0 = fixed_xc
        e_xc = e_xc0 + sum(np.sum(v_xc[s] * (dms[s] - dms0[s]))
                           for s in (0, 1))
    return energy + e_xc, [hcore + coulomb + v for v in v_xc], e_xc, v_xc


def run_pyscf(charge):
    m = gto.M(atom=ATOMS, basis="6-31g", charge=charge, spin=charge, verbose=0)
    mf = dft.UKS(m) if charge else dft.RKS(m)
    mf.xc = XC
    mf.grids.atom_grid = ATOM_GRID
    mf.grids.prune = None
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


# Reference state, converged tightly with the energy function above
neutral = run_pyscf(0)
dm = 0.5 * neutral.make_rdm1()
fock = energy_and_fock([dm, dm])[1][0]
for _ in range(200):
    eps, C = eigh(fock, overlap)
    dm = C[:, :nocc] @ C[:, :nocc].T
    new_fock = energy_and_fock([dm, dm])[1][0]
    residual = np.max(np.abs(new_fock - fock))
    if residual < 1e-10:
        break
    fock = 0.5 * (fock + new_fock)
assert residual < 1e-10
E_ref, _, exc_ref, vxc_ref = energy_and_fock([dm, dm])
FIXED = (exc_ref, vxc_ref, [dm, dm])
assert abs(E_ref - neutral.e_tot) < 1e-5

gap = eps[nocc:, None] - eps[None, :nocc]      # empty minus occupied
scale = np.sqrt(2 * gap)                       # preconditions the rotations
filled = np.diag((np.arange(nbas) < nocc).astype(float))


def frozen_energy(x, c, fixed_xc):
    """Energy when the occupation of orbital c changes by x, no relaxation."""
    orbital = C @ c
    return energy_and_fock([dm + x * np.outer(orbital, orbital), dm],
                           fixed_xc)[0]


def relaxed_energy(x, c, fixed_xc):
    """Same, minimized over occupied-empty rotations of both spins."""
    occupations = [filled + x * np.outer(c, c), filled]

    def value_and_gradient(y):
        generators, rotations, dms = [], [], []
        for s in (0, 1):
            block = y[s * npair:(s + 1) * npair].reshape(nvir, nocc) / scale
            K = np.zeros((nbas, nbas))
            K[nocc:, :nocc] = block
            K[:nocc, nocc:] = -block.T
            U = expm(K)
            generators.append(K)
            rotations.append(U)
            dms.append(C @ U @ occupations[s] @ U.T @ C.T)
        energy, focks, _, _ = energy_and_fock(dms, fixed_xc)
        gradient = []
        for s in (0, 1):
            G = 2 * C.T @ focks[s] @ C @ rotations[s] @ occupations[s]
            L = expm_frechet(generators[s].T, G, compute_expm=False)
            gradient.append(((L - L.T)[nocc:, :nocc] / scale).ravel())
        return energy, np.concatenate(gradient)

    y = minimize(value_and_gradient, np.zeros(2 * npair), jac=True,
                 method="BFGS", options={"gtol": 1e-5, "maxiter": 200}).x
    for _ in range(60):                        # polish without line search
        energy, gradient = value_and_gradient(y)
        if np.max(np.abs(gradient)) < 1e-6:
            break
        y = y - 0.5 * gradient
    assert np.max(np.abs(gradient)) < 1e-6
    return energy


def derivatives(energy_function, c, fixed_xc, h=0.06):
    """First and second occupation derivatives, Richardson extrapolated."""
    first, second = [], []
    for step in (h, h / 2):
        plus = energy_function(step, c, fixed_xc)
        minus = energy_function(-step, c, fixed_xc)
        first.append((plus - minus) / (2 * step))
        second.append((plus - 2 * E_ref + minus) / step**2)
    return ((4 * first[1] - first[0]) / 3, (4 * second[1] - second[0]) / 3)


# Kernel in the basis of occupied-empty products
psi = ao @ C
pair_grid = (psi[:, nocc:, None] * psi[:, None, :nocc]).reshape(-1, npair)
eri_mo = np.einsum("ijkl,ip->pjkl", eri, C)
eri_mo = np.einsum("pjkl,jq->pqkl", eri_mo, C)
eri_mo = np.einsum("pqkl,kr->pqrl", eri_mo, C)
eri_mo = np.einsum("pqrl,ls->pqrs", eri_mo, C)
fxc_ref = xc_on_grid([dm, dm], 2)[3][0]        # columns: uu, ud, dd


def bare_and_screened(c, with_fxc):
    """<n|f|n> and <n|eps^-1 f|n> for a spin-up orbital c."""
    pairs = eri_mo[nocc:, :nocc, nocc:, :nocc].reshape(npair, npair)
    source = np.einsum("aipq,p,q->ai", eri_mo[nocc:, :nocc], c, c).ravel()
    bare = np.einsum("pqrs,p,q,r,s->", eri_mo, c, c, c, c, optimize=True)
    kernel = np.block([[pairs, pairs], [pairs, pairs]])
    f_n = np.concatenate([source, source])
    if with_fxc:
        n_grid = (psi @ c)**2
        uu, ud, dd = (pair_grid.T @ (pair_grid * (weight * fxc_ref[:, k])
                                     [:, None]) for k in range(3))
        kernel = kernel + np.block([[uu, ud], [ud.T, dd]])
        f_n = f_n + np.concatenate(
            [pair_grid.T @ (weight * fxc_ref[:, k] * n_grid) for k in (0, 1)])
        bare = bare + np.sum(weight * fxc_ref[:, 0] * n_grid**2)
    chi0 = np.tile(-2 / gap.ravel(), 2)
    dielectric = np.eye(2 * npair) - kernel * chi0[None, :]
    potential = np.linalg.solve(dielectric, f_n)
    return bare, bare + f_n @ (chi0 * potential)


homo = np.eye(nbas)[nocc - 1]
lumo = np.eye(nbas)[nocc]
hydrogen_ao = mol.aoslice_by_atom()[1][2]
bond = np.zeros(nbas)
bond[:nocc] = C[:, :nocc].T @ overlap[:, hydrogen_ao]
bond /= np.linalg.norm(bond)

print("Water, LDA (Slater + VWN), 6-31G")
print(f"O-H distance {BOND:.2f} angstrom, H-O-H angle {ANGLE:.1f} degrees")
print(f"basis functions {nbas}, occupied orbitals per spin {nocc}")
print(f"HOMO energy {eps[nocc-1]*EV:.3f} eV, LUMO energy {eps[nocc]*EV:.3f} eV")
print(f"largest weight of one canonical orbital in the O-H orbital "
      f"{np.max(bond**2):.3f}")

results = {}
cases = [("HOMO", homo, True), ("O-H orbital", bond, True),
         ("HOMO", homo, False), ("O-H orbital", bond, False),
         ("LUMO", lumo, False)]
for name, c, with_fxc in cases:
    fixed = None if with_fxc else FIXED
    bare, screened = bare_and_screened(c, with_fxc)
    _, bare_fd = derivatives(frozen_energy, c, fixed)
    slope_fd, screened_fd = derivatives(relaxed_energy, c, fixed)
    # tolerances: remainder of the extrapolated finite differences
    assert abs(bare_fd / bare - 1) < 5e-5
    assert abs(screened_fd / screened - 1) < 5e-5
    assert abs(slope_fd - np.sum(eps * c**2)) < 1e-5
    assert screened < bare                     # relaxation lowers curvature
    if not with_fxc:
        assert 0 < screened / bare < 1
    label = "LDA kernel" if with_fxc else "RPA"
    results[name, label] = (bare, screened)
    print(f"{name}, {label}:")
    print(f"  bare curvature: formula {bare*EV:.4f} eV, "
          f"energy differences {bare_fd*EV:.4f} eV")
    print(f"  screened curvature: formula {screened*EV:.4f} eV, "
          f"energy differences {screened_fd*EV:.4f} eV")
    print(f"  alpha: formula {screened/bare:.5f}, "
          f"energy differences {screened_fd/bare_fd:.5f}")

# Whole-electron removal from the HOMO: size of the neglected higher orders
bare, screened = results["HOMO", "LDA kernel"]
E_half, E_empty = (relaxed_energy(x, homo, None) for x in (-0.5, -1.0))
F_half, F_empty = (frozen_energy(x, homo, None) for x in (-0.5, -1.0))
cation = run_pyscf(1)
assert abs(E_empty - cation.e_tot) < 2e-5      # independent cation calculation
pi_relaxed = 0.5 * (E_ref + E_empty) - E_half
pi_frozen = 0.5 * (E_ref + F_empty) - F_half
removal = E_empty - E_ref
plain = eps[nocc - 1]
corrected = plain - 0.5 * screened
unscreened = plain - 0.5 * bare
assert abs(corrected + removal) < 0.25 * abs(plain + removal)
assert abs(corrected + removal) < abs(unscreened + removal)
print("HOMO, LDA, finite occupation changes:")
print(f"  relaxed deviation from linearity at f=1/2: {pi_relaxed*EV:.4f} eV, "
      f"second order {screened/8*EV:.4f} eV")
print(f"  frozen deviation from linearity at f=1/2: {pi_frozen*EV:.4f} eV, "
      f"second order {bare/8*EV:.4f} eV")
print(f"  alpha from these deviations {pi_relaxed/pi_frozen:.4f}, "
      f"second order {screened/bare:.4f}")
print(f"  minus the removal energy (total energies) {-removal*EV:.3f} eV")
print(f"  HOMO energy with screened correction {corrected*EV:.3f} eV")
print(f"  HOMO energy with unscreened correction (alpha=1) "
      f"{unscreened*EV:.3f} eV")
print(f"  screened correction to the HOMO energy {-0.5*screened*EV:.3f} eV")
W_homo = results["HOMO", "RPA"][1]
print(f"  inconsistent ratio <W>/<f_Hxc> for the HOMO {W_homo/bare:.4f}")
print("all tests passed")
```

It prints:

```
Water, LDA (Slater + VWN), 6-31G
O-H distance 0.96 angstrom, H-O-H angle 104.5 degrees
basis functions 13, occupied orbitals per spin 5
HOMO energy -6.262 eV, LUMO energy 0.890 eV
largest weight of one canonical orbital in the O-H orbital 0.470
HOMO, LDA kernel:
  bare curvature: formula 18.3800 eV, energy differences 18.3800 eV
  screened curvature: formula 12.7629 eV, energy differences 12.7629 eV
  alpha: formula 0.69439, energy differences 0.69439
O-H orbital, LDA kernel:
  bare curvature: formula 19.6100 eV, energy differences 19.6100 eV
  screened curvature: formula 15.0544 eV, energy differences 15.0544 eV
  alpha: formula 0.76769, energy differences 0.76769
HOMO, RPA:
  bare curvature: formula 20.7778 eV, energy differences 20.7778 eV
  screened curvature: formula 15.2192 eV, energy differences 15.2192 eV
  alpha: formula 0.73247, energy differences 0.73247
O-H orbital, RPA:
  bare curvature: formula 22.6795 eV, energy differences 22.6795 eV
  screened curvature: formula 17.9523 eV, energy differences 17.9523 eV
  alpha: formula 0.79156, energy differences 0.79156
LUMO, RPA:
  bare curvature: formula 9.7826 eV, energy differences 9.7826 eV
  screened curvature: formula 9.3204 eV, energy differences 9.3204 eV
  alpha: formula 0.95275, energy differences 0.95275
HOMO, LDA, finite occupation changes:
  relaxed deviation from linearity at f=1/2: 1.6117 eV, second order 1.5954 eV
  frozen deviation from linearity at f=1/2: 2.2306 eV, second order 2.2975 eV
  alpha from these deviations 0.7225, second order 0.6944
  minus the removal energy (total energies) -12.696 eV
  HOMO energy with screened correction -12.644 eV
  HOMO energy with unscreened correction (alpha=1) -15.452 eV
  screened correction to the HOMO energy -6.381 eV
  inconsistent ratio <W>/<f_Hxc> for the HOMO 0.8280
all tests passed
```
